# Neighbour shells, screened pair potentials and the structures of Na to Si: test program

```python
# RESULT UNDER TEST: for a simple metal in second-order pseudopotential theory,
# structures of equal atomic volume differ in energy by a sum of pair potentials
#   Phi(R) = Z^2/R * [1 - (2/pi) Int dq sin(qR)/q * cos(q Rc)^2 * F(q)],
# whose far tail is Z^2 cos(2kF Rc)^2 cos(2kF R) / (4 pi kF^3 eps^2 R^3).
# Symbols (Hartree atomic units): Z valence, rs density parameter, Rc radius of
# the empty core, kF Fermi wavenumber, Omega volume per atom, F screening response,
# eps = 1+(1-G)X at 2kF, D nearest-neighbour distance of close packing.
# Crystal geometry is stored in units of Omega^(1/3).
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.special import erfc

HARTREE_MEV = const.value("Hartree energy in eV") * 1000
BOHR_NM = const.value("Bohr radius") * 1e9
KT300 = const.k * 300 / const.value("Hartree energy")


def fermi_k(rs):
    return (9 * np.pi / 4) ** (1 / 3) / rs


def volume(Z, rs):
    return 4 * np.pi / 3 * Z * rs**3


def exc(rs):
    """Exchange-correlation energy per electron (Perdew-Zunger, rs > 1)."""
    exchange = -3 * fermi_k(rs) / (4 * np.pi)
    return exchange - 0.1423 / (1 + 1.0529 * np.sqrt(rs) + 0.3334 * rs)


def field_range(rs):
    """Hubbard-form range parameter fixed by the compressibility sum rule."""
    n = 3 / (4 * np.pi * rs**3)
    h = 1e-3 * n

    def energy_density(m):
        return m * exc((3 / (4 * np.pi * m)) ** (1 / 3))
    fxc = (energy_density(n + h) - 2 * energy_density(n) + energy_density(n - h)) / h**2
    return -2 * np.pi / (fermi_k(rs) ** 2 * fxc)


def lindhard(x):
    return 0.5 + (1 - x**2) / (4 * x) * np.log(np.abs((1 + x) / (1 - x)))


def screening(q, rs, local_field=True):
    """Return F(q) and the dielectric factor eps(q) = 1+(1-G)X."""
    kf = fermi_k(rs)
    X = 4 * kf / (np.pi * q**2) * lindhard(q / (2 * kf))
    G = 0.5 * q**2 / (q**2 + field_range(rs) * kf**2) if local_field else 0.0
    eps = 1 + (1 - G) * X
    return X / eps, eps


GL_X, GL_W = np.polynomial.legendre.leggauss(16)


def pair_potential(R, Z, rs, Rc):
    """Phi(R) by panel quadrature, panels refined at the 2kF singularity."""
    q2 = 2 * fermi_k(rs)
    fine = 0.1 * 4.0 ** -np.arange(9)
    edges = np.unique(np.concatenate(
        [np.linspace(0, 30, 301), [q2], q2 - fine, q2 + fine]))
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    q = (mid[:, None] + half[:, None] * GL_X).ravel()
    weight = (half[:, None] * GL_W).ravel()
    f = weight * np.cos(q * Rc) ** 2 * screening(q, rs)[0] / q
    R = np.atleast_1d(R)
    integral = np.concatenate([np.sin(np.outer(R[i:i + 250], q)) @ f
                               for i in range(0, len(R), 250)])
    return Z**2 / R * (1 - 2 / np.pi * integral)


# ---------- crystal structures, scaled to unit volume per atom ----------
FCC = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
BCC = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / 2
HCP = np.array([[1, 0, 0], [-0.5, np.sqrt(3) / 2, 0], [0, 0, np.sqrt(8 / 3)]])
SHIFT = 0.02   # plane displacement u of the paired lattice / cubic edge
y, z = 0.155, 0.08
half_ga = np.array([[0, y, z], [0, .5 - y, .5 + z], [0, .5 + y, .5 - z], [0, -y, -z]])
CRYSTALS = {
    "fcc": (FCC, np.zeros((1, 3))),
    "hcp": (HCP, np.array([[0, 0, 0], [1 / 3, 2 / 3, 0.5]])),
    "bcc": (BCC, np.zeros((1, 3))),
    "gaI": (np.diag([1, 1.7, 1]), np.vstack([half_ga, half_ga + [0.5, 0.5, 0]])),
    "dia": (FCC, np.array([[0, 0, 0], [0.25, 0.25, 0.25]])),
    "pair": (np.diag([np.sqrt(0.5), np.sqrt(0.5), 1]),
             np.array([[0, 0, -SHIFT], [0.5, 0.5, 0.5 + SHIFT]])),
}
NAMES = ["fcc", "hcp", "bcc", "gaI", "dia"]
for key, (cell, basis) in CRYSTALS.items():
    scale = (len(basis) / abs(np.linalg.det(cell))) ** (1 / 3)
    CRYSTALS[key] = (cell * scale, basis)


def integer_box(limits):
    axes = [np.arange(-m, m + 1) for m in limits]
    return np.stack(np.meshgrid(*axes, indexing="ij"), -1).reshape(-1, 3)


def reciprocal_shells(key, gmax=80.0, eta=8.0):
    """Shell radii, summed |S|^2, and electrostatic energy in Z^2/Omega^(1/3)."""
    cell, basis = CRYSTALS[key]
    limits = np.ceil(gmax * np.linalg.norm(cell, axis=1) / (2 * np.pi)).astype(int)
    h = integer_box(limits)
    g = np.linalg.norm(h @ (2 * np.pi * np.linalg.inv(cell).T), axis=1)
    keep = (g > 1e-8) & (g < gmax)
    h, g = h[keep], g[keep]
    s = sum(np.exp(2j * np.pi * (h @ b)) for b in basis) / len(basis)
    radius, index = np.unique(np.round(g, 7), return_inverse=True)
    s2 = np.bincount(index.ravel(), np.abs(s) ** 2)
    # eta is so large that the real-space part of the Ewald sum is negligible
    ewald = (2 * np.pi * np.sum(s2 * np.exp(-radius**2 / (4 * eta**2)) / radius**2)
             - eta / np.sqrt(np.pi) - np.pi / (2 * eta**2))
    ok = s2 > 1e-12
    return radius[ok], s2[ok], ewald


SHELLS = {key: reciprocal_shells(key) for key in CRYSTALS}


def structure_energy(key, Z, rs, Rc, local_field=True):
    """Ewald plus band-structure energy per atom, summed in reciprocal space."""
    g, s2, ewald = SHELLS[key]
    om = volume(Z, rs)
    q = g / om ** (1 / 3)
    F = screening(q, rs, local_field)[0]
    band = -np.sum(s2 * 4 * np.pi * Z**2 / q**2 * np.cos(q * Rc) ** 2 * F) / (2 * om)
    return Z**2 / om ** (1 / 3) * ewald + band


def neighbour_distances(key, rmax=50.0):
    cell, basis = CRYSTALS[key]
    limits = np.ceil(rmax * np.linalg.norm(np.linalg.inv(cell), axis=0)).astype(int) + 1
    lattice = integer_box(limits)
    r = np.concatenate([np.linalg.norm((lattice + b - basis[0]) @ cell, axis=1)
                        for b in basis])
    return r[(r > 1e-8) & (r < rmax)]


def pair_sum(distances, phi, length, centre):
    """Half the sum of Phi over neighbours, with a smooth outer cutoff."""
    r = distances[distances < 2 * centre]
    cutoff = 0.5 * erfc((r - centre) / (0.28 * centre))
    return 0.5 * np.sum(phi(r * length) * cutoff)


# ---------- test: Lindhard function against the momentum integral ----------
kf, q_test = 1.0, 2.6
gx, gw = np.polynomial.legendre.leggauss(60)
k = (gx + 1) / 2
angular = np.array([np.sum(gw / (q_test**2 / 2 + kk * q_test * gx)) for kk in k])
direct = 4 / (8 * np.pi**3) * 2 * np.pi * np.sum(gw / 2 * k**2 * angular)
closed = kf / np.pi**2 * lindhard(q_test / (2 * kf))
assert abs(direct / closed - 1) < 1e-8
print(f"Density response at q=2.6kF: integral {direct:.6f}, formula {closed:.6f} (a.u.)")

# ---------- test: far tail and its node ----------


def tail_amplitude(Z, rs, Rc, start=150.0):
    """Cosine amplitude of R^3 Phi over two whole Friedel periods."""
    q2 = 2 * fermi_k(rs)
    R = start + np.arange(80) / 80 * 2 * (2 * np.pi / q2)
    return 2 * np.mean(pair_potential(R, Z, rs, Rc) * R**3 * np.cos(q2 * R))


Zt, rst, Rct = 3, 2.1, 1.1
kft = fermi_k(rst)
eps2 = screening(np.array([2 * kft * (1 + 1e-9)]), rst)[1][0]
predicted = Zt**2 * np.cos(2 * kft * Rct) ** 2 / (4 * np.pi * kft**3 * eps2**2)
found = tail_amplitude(Zt, rst, Rct)
node_ratio = np.pi / (4 * kft) / rst
at_node = tail_amplitude(Zt, rst, node_ratio * rst)
no_core = tail_amplitude(Zt, rst, 0.0)
print(f"Tail amplitude Z=3 rs=2.1 Rc=1.1: {found:.4f}, formula {predicted:.4f} Ha bohr^3")
print(f"Tail node at Rc/rs={node_ratio:.4f}: amplitude/no-core = {at_node/no_core:.1e}")
assert abs(found / predicted - 1) < 0.05      # next order is smaller by a factor of order ln(R)/R
assert abs(at_node / no_core) < 0.01

# ---------- test: real-space pair sums against reciprocal-space energies ----------
DIST = {key: neighbour_distances(key) for key in ("fcc", "bcc", "dia", "pair")}
print("Energy minus fcc, meV/atom: reciprocal | all pairs | pairs within about 3 Omega^(1/3)")
for Z, rs, Rc, others in ((3, 2.1, 1.1, ("bcc", "pair")), (4, 2.0, 1.0, ("dia",))):
    length = volume(Z, rs) ** (1 / 3)
    grid = np.arange(0.5, 50.05, 0.02) * length
    phi = CubicSpline(grid, pair_potential(grid, Z, rs, Rc))
    for key in others:
        recip = structure_energy(key, Z, rs, Rc) - structure_energy("fcc", Z, rs, Rc)
        real, near = [pair_sum(DIST[key], phi, length, c)
                      - pair_sum(DIST["fcc"], phi, length, c) for c in (25.0, 3.0)]
        recip, real, near = np.array([recip, real, near]) * HARTREE_MEV
        print(f"  Z={Z} {key:4s} {recip:10.2f} | {real:10.2f} | {near:10.2f}")
        assert abs(recip - real) < 0.5        # mainly the sharp end of the reciprocal sum

# ---------- worked example: rough typical parameters ----------
ELEMENTS = {"Na": (1, 3.9, 1.7), "Mg": (2, 2.7, 1.3), "Al": (3, 2.1, 1.1),
            "Ga": (3, 2.2, 1.1), "Si": (4, 2.0, 1.0)}
D_SCALED = DIST["fcc"].min()


def local_minima(Z, rs, Rc):
    D = D_SCALED * volume(Z, rs) ** (1 / 3)
    t = np.linspace(0.6, 1.7, 221)
    v = pair_potential(t * D, Z, rs, Rc)
    i = np.where((v[1:-1] < v[:-2]) & (v[1:-1] < v[2:]))[0] + 1
    return t[i], v[i] * HARTREE_MEV


def zero_pressure_core(Z, rs):
    """Core radius for which the fcc energy is stationary at this density."""
    def total(r, Rc):
        return (Z * (0.3 * fermi_k(r) ** 2 + exc(r))
                + 2 * np.pi * Z**2 * Rc**2 / volume(Z, r)
                + structure_energy("fcc", Z, r, Rc))
    cores = np.linspace(0.5, 2.6, 43)
    slope = np.array([total(rs + 0.01, c) - total(rs - 0.01, c) for c in cores])
    j = np.where(slope[:-1] * slope[1:] < 0)[0]
    if len(j) == 0:
        return np.nan
    j = j[0]
    return cores[j] - slope[j] * (cores[j + 1] - cores[j]) / (slope[j + 1] - slope[j])


print("Inputs rs, Rc (bohr); D (bohr, nm); 2kF D/pi; Rc/rs; zero-pressure Rc (bohr)")
for name, (Z, rs, Rc) in ELEMENTS.items():
    D = D_SCALED * volume(Z, rs) ** (1 / 3)
    phase = 2 * fermi_k(rs) * D
    assert abs(phase - 2 ** (7 / 6) * (3 * np.pi**2 * Z) ** (1 / 3)) < 1e-6
    print(f"  {name} Z={Z} {rs:.1f} {Rc:.1f}; {D:.3f} {D*BOHR_NM:.4f}; {phase/np.pi:.3f}; "
          f"{Rc/rs:.3f}; {zero_pressure_core(Z, rs):.2f}")

FRACTIONS = np.array([0.8, 0.9, 1.0, 1.1, 1.2, np.sqrt(2)])
print("Phi (meV) at R/D = 0.8 0.9 1.0 1.1 1.2 1.414 | minima R/D (Phi in meV)")
for name, (Z, rs, Rc) in ELEMENTS.items():
    D = D_SCALED * volume(Z, rs) ** (1 / 3)
    values = pair_potential(FRACTIONS * D, Z, rs, Rc) * HARTREE_MEV
    minima = " ".join(f"{t:.3f}({v:.1f})" for t, v in zip(*local_minima(Z, rs, Rc)))
    print(f"  {name} " + " ".join(f"{v:7.1f}" for v in values) + " | " + (minima or "none"))

print("Pairing of fcc planes, u=0.02 edge (meV/atom): first shell, its u^2 law, all shells")
for name, (Z, rs, Rc) in ELEMENTS.items():
    D = D_SCALED * volume(Z, rs) ** (1 / 3)
    edge = np.sqrt(2) * D
    u = SHIFT * edge
    grid = np.linspace(0.7, 1.4, 141) * D
    phi = CubicSpline(grid, pair_potential(grid, Z, rs, Rc))
    longer, shorter = [np.hypot(edge / 2, edge / 2 + s * 2 * u) for s in (1, -1)]
    first = 2 * (phi(longer) + phi(shorter) - 2 * phi(D))
    law = 4 * u**2 * (phi(D, 2) + phi(D, 1) / D)
    # the u^2 law must be approached with an error that falls as u^4
    small = u / 10
    lo, sh = [np.hypot(edge / 2, edge / 2 + s * 2 * small) for s in (1, -1)]
    limit = 2 * (phi(lo) + phi(sh) - 2 * phi(D)) / small**2
    size = abs(phi(D, 2)) + abs(phi(D, 1) / D)
    assert abs(limit - law / u**2) < 0.05 * 4 * size
    full = structure_energy("pair", Z, rs, Rc) - structure_energy("fcc", Z, rs, Rc)
    print(f"  {name} {first*HARTREE_MEV:9.2f} {law*HARTREE_MEV:9.2f} {full*HARTREE_MEV:9.2f}")

print("Energy minus fcc at equal volume (meV/atom): hcp, bcc, gaI (Ga type), dia; lowest")
for name, (Z, rs, Rc) in ELEMENTS.items():
    e = np.array([structure_energy(s, Z, rs, Rc) for s in NAMES]) * HARTREE_MEV
    print(f"  {name} " + " ".join(f"{v:9.2f}" for v in e[1:] - e[0])
          + f"; {NAMES[int(np.argmin(e))]}")

print("Neglected: |V111|/EF fcc, dia (without structure factor); shift of dia-fcc (meV) for Rc+0.05 bohr, no local field")
damping = []
for name, (Z, rs, Rc) in ELEMENTS.items():
    om, kf = volume(Z, rs), fermi_k(rs)
    ratios = []
    for s in ("fcc", "dia"):
        q = SHELLS[s][0][:1] / om ** (1 / 3)
        V = 4 * np.pi * Z * np.cos(q * Rc) / (q**2 * om * screening(q, rs)[1])
        ratios.append(abs(V[0]) / (kf**2 / 2))

    def gap(core, field=True):
        return (structure_energy("dia", Z, rs, core, field)
                - structure_energy("fcc", Z, rs, core, field)) * HARTREE_MEV
    arg = 2 * np.pi * KT300 * D_SCALED * om ** (1 / 3) / kf
    damping.append(1 - arg / np.sinh(arg))
    print(f"  {name} {ratios[0]:.3f} {ratios[1]:.3f}; {gap(Rc+0.05)-gap(Rc):9.1f} "
          f"{gap(Rc, False)-gap(Rc):9.1f}")
print(f"Largest thermal loss of the oscillation at D, 300 K: {max(damping):.1e} (fraction)")

RATIOS = (0.35, 0.40, 0.45, 0.50, 0.55, 0.60)
print("Map, lowest structure : minimum nearest D (R/D), columns Rc/rs = "
      + " ".join(f"{r:.2f}" for r in RATIOS))
for Z, densities in ((1, (3.0, 4.0)), (2, (2.4, 3.0)), (3, (2.0, 2.4)), (4, (1.8, 2.2))):
    for rs in densities:
        cells = []
        for ratio in RATIOS:
            Rc = ratio * rs
            best = NAMES[int(np.argmin([structure_energy(s, Z, rs, Rc) for s in NAMES]))]
            t = local_minima(Z, rs, Rc)[0]
            place = f"{t[np.argmin(abs(t - 1))]:.2f}" if len(t) else "none"
            cells.append(f"{best}:{place}")
        print(f"  Z={Z} rs={rs:.1f} " + " ".join(cells))

print("ALL CHECKS PASSED")
```

Printed output:

```
Density response at q=2.6kF: integral 0.023276, formula 0.023276 (a.u.)
Tail amplitude Z=3 rs=2.1 Rc=1.1: 0.1369, formula 0.1368 Ha bohr^3
Tail node at Rc/rs=0.4092: amplitude/no-core = -1.9e-04
Energy minus fcc, meV/atom: reciprocal | all pairs | pairs within about 3 Omega^(1/3)
  Z=3 bcc       81.14 |      81.10 |      90.30
  Z=3 pair      24.98 |      24.97 |      25.17
  Z=4 dia      848.08 |     847.95 |     821.34
Inputs rs, Rc (bohr); D (bohr, nm); 2kF D/pi; Rc/rs; zero-pressure Rc (bohr)
  Na Z=1 3.9 1.7; 7.057 0.3734; 2.211; 0.436; 1.93
  Mg Z=2 2.7 1.3; 6.155 0.3257; 2.785; 0.481; 1.80
  Al Z=3 2.1 1.1; 5.480 0.2900; 3.188; 0.524; 1.62
  Ga Z=3 2.2 1.1; 5.741 0.3038; 3.188; 0.500; 1.74
  Si Z=4 2.0 1.0; 5.744 0.3040; 3.509; 0.500; 1.79
Phi (meV) at R/D = 0.8 0.9 1.0 1.1 1.2 1.414 | minima R/D (Phi in meV)
  Na    94.7    -8.9   -41.6   -42.1   -31.4   -10.3 | 1.050(-44.2)
  Mg   194.6   -43.7   -84.3   -62.9   -36.1   -12.5 | 0.990(-84.5)
  Al   517.8    48.6   -37.7   -28.8   -20.4   -26.7 | 1.015(-38.6) 1.395(-26.9)
  Ga   278.8   -32.6   -65.0   -42.7   -29.7   -24.2 | 0.975(-67.0)
  Si   247.4   -13.3   -37.5   -40.6   -47.3   -23.5 | 1.225(-47.8)
Pairing of fcc planes, u=0.02 edge (meV/atom): first shell, its u^2 law, all shells
  Na      9.49      9.50      9.38
  Mg     18.05     17.96     18.16
  Al     25.55     25.21     24.98
  Ga     14.26     13.92     13.61
  Si      2.74      2.21     -0.03
Energy minus fcc at equal volume (meV/atom): hcp, bcc, gaI (Ga type), dia; lowest
  Na     -0.05      0.77    179.05    400.58; hcp
  Mg     -4.94     24.99    351.50   1030.65; hcp
  Al     21.19     81.14    338.12   1588.00; fcc
  Ga     10.83     52.44    189.80   1110.38; fcc
  Si    -32.39    -33.25    112.77    848.08; bcc
Neglected: |V111|/EF fcc, dia (without structure factor); shift of dia-fcc (meV) for Rc+0.05 bohr, no local field
  Na 0.088 0.040;      28.3      -0.8
  Mg 0.017 0.109;     198.1      77.2
  Al 0.008 0.129;     378.5     292.4
  Ga 0.030 0.154;     288.3     348.2
  Si 0.074 0.198;     168.0     762.1
Largest thermal loss of the oscillation at D, 300 K: 1.2e-03 (fraction)
Map, lowest structure : minimum nearest D (R/D), columns Rc/rs = 0.35 0.40 0.45 0.50 0.55 0.60
  Z=1 rs=3.0 hcp:1.02 hcp:1.09 fcc:1.16 bcc:1.23 bcc:1.28 bcc:1.33
  Z=1 rs=4.0 hcp:0.91 hcp:0.98 hcp:1.06 bcc:1.14 bcc:1.20 bcc:1.25
  Z=2 rs=2.4 hcp:0.95 fcc:0.98 fcc:1.02 hcp:1.06 hcp:1.09 hcp:1.12
  Z=2 rs=3.0 gaI:0.81 fcc:0.87 fcc:0.92 hcp:0.97 hcp:1.02 hcp:1.05
  Z=3 rs=2.0 bcc:1.03 bcc:1.08 hcp:1.14 fcc:1.35 fcc:1.07 fcc:1.07
  Z=3 rs=2.4 bcc:0.83 bcc:0.86 hcp:0.90 fcc:0.93 fcc:0.95 fcc:0.98
  Z=4 rs=1.8 fcc:1.02 bcc:1.09 bcc:1.17 hcp:1.27 hcp:1.32 hcp:1.36
  Z=4 rs=2.2 fcc:0.84 bcc:0.85 bcc:0.87 gaI:0.89 gaI:0.91 gaI:0.92
ALL CHECKS PASSED
```
